# Cyclotron and Intersubband Anticrossing in a Parabolic Well under Tilted Field

An electron layer in a perpendicular magnetic field has two separate resonances. In the plane the electron circles at the cyclotron frequency; across the layer it oscillates between subbands. When the field is tilted, motion across the layer produces a Lorentz force in the plane, and the two resonances mix. Where their frequencies would have crossed, they repel. For parabolic confinement and an isotropic mass, both frequencies can be found in closed form at any field strength and tilt.

## Model and reduction

Let $z$ be the layer normal, $-e$ the electron charge and $m$ its mass. The field is $\mathbf B=B(\sin\theta,0,\cos\theta)$, with $0\le\theta<90^\circ$ measured from the normal. Define

$$\omega_c=\frac{eB}{m},\qquad \omega_x=\omega_c\sin\theta,\qquad \omega_z=\omega_c\cos\theta .$$

SI units are used in the formulas. Spin is omitted: without spin–orbit coupling it adds the same energy to both levels of a spin-conserving transition. The Hamiltonian is

$$H=\frac{(\mathbf p+e\mathbf A)^2}{2m}+\frac12m\omega_0^2z^2 .$$

Choose $\mathbf A=(0,\;B_zx-B_xz,\;0)$. Its curl is $(-\partial_zA_y,\,0,\,\partial_xA_y)=(B_x,0,B_z)$, as required. Since $y$ does not appear in $H$, $p_y=\hbar k$ is conserved, and

$$H=\frac{p_x^2+p_z^2}{2m}+\frac{(\hbar k+eB_zx-eB_xz)^2}{2m}+\frac12m\omega_0^2z^2 .$$

For $B_z\neq0$, put $x'=x+\hbar k/(eB_z)$. The shift leaves $p_x$ unchanged and absorbs $\hbar k$. With $eB_z=m\omega_z$ and $eB_x=m\omega_x$,

$$H=\frac{p_x^2+p_z^2}{2m}+\frac m2\left[(\omega_zx'-\omega_xz)^2+\omega_0^2z^2\right].$$

The wave number has gone from the energy; it sets only the position of the orbit along $x$. Levels with different $k$ are therefore degenerate. What remains is a pair of coupled oscillators.

## The two normal modes

Expanding the square gives the potential $\frac m2\,\mathbf q^T K\mathbf q$, with $\mathbf q=(x',z)^T$ and

$$K=\begin{pmatrix}\omega_z^2&-\omega_x\omega_z\\-\omega_x\omega_z&\omega_x^2+\omega_0^2\end{pmatrix}.$$

An orthogonal rotation diagonalizes $K$. Rotating the momenta in the same way preserves the commutators and, because both directions have the same mass, also preserves $p_x^2+p_z^2$. Hence

$$H=\sum_{j=\pm}\left(\frac{P_j^2}{2m}+\frac12m\omega_j^2Q_j^2\right),$$

$$E=\hbar\omega_+\left(n_++\tfrac12\right)+\hbar\omega_-\left(n_-+\tfrac12\right),\qquad n_\pm=0,1,2,\dots$$

The squared frequencies are the eigenvalues of $K$. Its trace is $\omega_z^2+\omega_x^2+\omega_0^2=\omega_c^2+\omega_0^2$. Its determinant is $\omega_z^2(\omega_x^2+\omega_0^2)-\omega_x^2\omega_z^2=\omega_0^2\omega_z^2$. Therefore

$$\omega_\pm^2=\frac12\left[\omega_c^2+\omega_0^2\pm\sqrt{(\omega_c^2+\omega_0^2)^2-4\omega_0^2\omega_c^2\cos^2\theta}\right].$$

A simpler form follows from the product $\omega_+\omega_-=\omega_0\omega_z$, the positive root of the determinant:

$$(\omega_+\pm\omega_-)^2=\omega_c^2+\omega_0^2\pm2\omega_0\omega_z=(\omega_0\pm\omega_z)^2+\omega_x^2 .$$

With the positive square roots

$$T=\sqrt{(\omega_0+\omega_z)^2+\omega_x^2},\qquad D=\sqrt{(\omega_0-\omega_z)^2+\omega_x^2},$$

the modes are $\omega_\pm=(T\pm D)/2$.

The same result follows without choosing a gauge. The force $-e\mathbf v\times\mathbf B-m\omega_0^2z\hat{\mathbf z}$ gives

$$\dot v_x=-\omega_zv_y,\qquad \dot v_y=\omega_zv_x-\omega_xv_z,\qquad \dot v_z=\omega_xv_y-\omega_0^2z .$$

Differentiate the second equation and insert the other two:

$$\ddot v_y=-\omega_c^2v_y+\omega_x\omega_0^2z,\qquad \ddot z=-\omega_0^2z+\omega_xv_y .$$

For motion at frequency $\omega$ these become $(\omega_c^2-\omega^2)v_y=\omega_x\omega_0^2z$ and $(\omega_0^2-\omega^2)z=\omega_xv_y$. Eliminating the amplitudes gives

$$(\omega_c^2-\omega^2)(\omega_0^2-\omega^2)=\omega_x^2\omega_0^2 .$$

Expanded, the constant term is $\omega_0^2(\omega_c^2-\omega_x^2)=\omega_0^2\omega_z^2$, so this is the characteristic equation of $K$. The in-plane field $B_x$ supplies the coupling; at zero tilt the right side vanishes and the resonances cross freely.

## Where the anticrossing lies

The splitting is $\omega_+-\omega_-=D$. The position of its minimum depends on what is held fixed.

If the magnet is swept at fixed tilt, complete the square in $\omega_c$:

$$D^2=\omega_c^2-2\omega_0\omega_c\cos\theta+\omega_0^2=(\omega_c-\omega_0\cos\theta)^2+\omega_0^2\sin^2\theta .$$

The minimum is

$$D_{\min}=\omega_0\sin\theta\quad\text{at}\quad\omega_c=\omega_0\cos\theta .$$

If instead $B_z$ is swept at fixed $B_x$, then $D^2=(\omega_z-\omega_0)^2+\omega_x^2$ is smallest at $\omega_z=\omega_0$, where $D=\omega_x$.

Two other points on a fixed-tilt sweep can be mistaken for the minimum. At $\omega_c=\omega_0$ the splitting is $2\omega_0\sin(\theta/2)$, and at $\omega_z=\omega_0$ it is $\omega_0\tan\theta$. All three splittings reduce to $\omega_0\theta$ at small tilt, with $\theta$ in radians, but they differ at finite tilt.

The repulsion concerns the two fundamental frequencies. Higher levels of the ladder can still coincide: one upper quantum and two lower quanta have equal energy whenever $\omega_+=2\omega_-$. The normal modes are uncoupled, so nothing in this model separates such levels.

## What the two-level picture gets right

The cross term in the potential is $W=-m\omega_x\omega_zx'z$. Between uncoupled oscillators of frequencies $\omega_z$ and $\omega_0$ it exchanges one cyclotron quantum for one subband quantum. Each oscillator has a coordinate matrix element $\sqrt{\hbar/(2m\omega)}$ between its lowest two states, so

$$|\langle1_x,0_z|W|0_x,1_z\rangle|=m\omega_x\omega_z\frac{\hbar}{2m\sqrt{\omega_z\omega_0}}=\frac{\hbar\omega_x}{2}\sqrt{\frac{\omega_z}{\omega_0}} .$$

At $\omega_z=\omega_0$ two degenerate levels with this coupling split by $\hbar\omega_x$, which is also the exact splitting. Their centre is wrong, however. The exact centre is

$$\frac{\omega_++\omega_-}{2}=\omega_0\sqrt{1+\frac{\omega_x^2}{4\omega_0^2}}\simeq\omega_0+\frac{\omega_x^2}{8\omega_0},$$

while the two-level centre is $\omega_0$. Two omitted effects make the difference. The diamagnetic term $\frac12m\omega_x^2z^2$ raises the centre by $\omega_x^2/(4\omega_0)$ to leading order. The parts of $W$ that create or destroy two quanta together lower it by $\omega_x^2/(8\omega_0)$: without the diamagnetic term the frequencies would be $\sqrt{\omega_0^2\pm\omega_0\omega_x}$, whose mean has that shift.

The estimate extends to a well that is not parabolic. Let its lowest subband spacing be $\hbar\omega_{10}$ and define $f_{10}=2m\omega_{10}|z_{10}|^2/\hbar$. At $\omega_z=\omega_{10}$, the same matrix element gives a splitting $\hbar\omega_x\sqrt{f_{10}}$ to first order in $\omega_x$, for one electron of isotropic mass.

## Limits at fixed tilt

At weak field $\omega_+\to\omega_0$, and the product rule gives $\omega_-\to\omega_c\cos\theta$. The slow orbit feels only the perpendicular field because confinement suppresses motion along $z$.

At strong field $\omega_+\to\omega_c$, and the product rule gives $\omega_-\to\omega_0\cos\theta$. The electron is then bound to a field line. A displacement $s$ along that line changes $z$ by $s\cos\theta$, so the confining energy is $\frac12m\omega_0^2\cos^2\theta\,s^2$. The lower resonance, which began as cyclotron motion, has become oscillation along the field.

At $\theta=90^\circ$ the shift of $x$ is impossible and the wave number must be kept. With $v=\hbar k/m$ and $\Omega^2=\omega_0^2+\omega_c^2$,

$$\frac m2\left[(v-\omega_cz)^2+\omega_0^2z^2\right]=\frac{m\Omega^2}{2}\left(z-\frac{\omega_cv}{\Omega^2}\right)^2+\frac{mv^2}{2}\frac{\omega_0^2}{\Omega^2}.$$

There is one oscillator, of frequency $\Omega$. Motion along $x$ is free with mass $m$, and motion along $y$ is free with the larger mass $m(1+\omega_c^2/\omega_0^2)$. An implementation must treat this case separately, since its energies depend on $k$.

## Which line is strong

For light polarized along $z$, define the oscillator strength from the ground state as

$$f_{z,j}=\frac{2m\omega_j}{\hbar}|\langle1_j|z|0\rangle|^2 .$$

Write $z=u_{z+}Q_++u_{z-}Q_-$. Since $|\langle1_j|Q_j|0\rangle|^2=\hbar/(2m\omega_j)$, the strength is $f_{z,j}=u_{z,j}^2$. To find it, use the projector on the upper mode, $(K-\omega_-^2)/(\omega_+^2-\omega_-^2)$. Its $zz$ element and the trace of $K$ give

$$f_{z+}=\frac{\omega_x^2+\omega_0^2-\omega_-^2}{\omega_+^2-\omega_-^2}=\frac{\omega_+^2-\omega_z^2}{\omega_+^2-\omega_-^2},\qquad f_{z-}=1-f_{z+}.$$

For $x$ polarization the two strengths are exchanged, because each mode vector is normalized: $u_{x,j}^2+u_{z,j}^2=1$. With $\omega_+^2-\omega_-^2=TD$, an equivalent form is

$$f_{z+}=\frac12\left[1+\frac{\omega_0^2-\omega_c^2\cos2\theta}{TD}\right].$$

Equal mixing thus requires $\omega_c^2\cos2\theta=\omega_0^2$. On a fixed-tilt sweep with $0<\theta<45^\circ$ this happens at one field, above that of the smallest splitting. For $45^\circ\le\theta<90^\circ$ it never happens, and the upper line keeps more than half of the $z$ strength. The strong-field limit is $f_{z+}\to\sin^2\theta$.

## A layer of interacting electrons

Let the electrons repel through a potential that depends only on their separations. Average the equations of motion over all $N$ electrons. Internal forces cancel in pairs, and the confining force is linear, so its average is $-m\omega_0^2\bar z$. With a uniform driving field $\mathbf E(t)$,

$$\dot{\bar v}_x=-\omega_z\bar v_y-\frac{eE_x}{m},\qquad
\dot{\bar v}_y=\omega_z\bar v_x-\omega_x\bar v_z-\frac{eE_y}{m},$$

$$\dot{\bar v}_z=\omega_x\bar v_y-\omega_0^2\bar z-\frac{eE_z}{m}.$$

The Heisenberg equations for the averaged operators have this same form. They are closed, and the driving field couples only to the average position. Long-wavelength absorption therefore occurs at the one-electron frequencies $\omega_\pm$, whatever the density. The $\omega_0$ to insert is that of the external parabola, not the subband spacing of a self-consistent potential that the electrons have flattened.

The argument needs equal masses, a driving field uniform across the layer, and parabolic confinement. A nearby metal gate can spoil it, because image forces depend on distance from the gate as well as on electron separations.

Three classical charges illustrate the cancellation. Their equations were integrated to time $20/\omega_0$ at $\theta=20^\circ$ and $\omega_c=\omega_0\cos\theta$, with and without a softened Coulomb repulsion. In oscillator units the repulsion changed individual coordinates or velocities by up to 3.00, but the centre-of-mass values by no more than $2.4\times10^{-11}$, the level of integration error. After an extra restoring force $0.3z^3$ was added, it changed the centre-of-mass $z$ by up to 0.103.

## Worked example

Take $m=0.067\,m_e$, $\hbar\omega_0=10$ meV and $\theta=20^\circ$, rough values for a graded GaAs/AlGaAs well. The cyclotron energy is 1.7279 meV per tesla. At fixed tilt the smallest splitting occurs at

$$\hbar\omega_c=10\cos20^\circ=9.397\ \text{meV},\qquad B=\frac{9.397}{1.7279}=5.438\ \text{T},$$

and equals $\hbar D=10\sin20^\circ=3.420$ meV. The sum of the two energies is

$$\hbar T=\sqrt{10^2+9.397^2+2(10)(9.397)\cos20^\circ}=19.10\ \text{meV}.$$

Half the sum and difference of these numbers give 11.26 and 7.84 meV, or 2.723 and 1.896 THz.

The candidate "crossing" fields are distinct:

| Point | $B$ (T) | Splitting (meV) | $f_{z+}$ |
|---|---:|---:|---:|
| smallest splitting | 5.438 | 3.420 | 0.748 |
| $\omega_c=\omega_0$ | 5.787 | 3.473 | 0.671 |
| $\omega_z=\omega_0$ | 6.159 | 3.640 | 0.590 |
| equal mixing | 6.612 | 3.977 | 0.500 |

At the smallest splitting the upper line still carries three quarters of the $z$ strength. Equal line strengths would therefore place the minimum more than 1 T too high.

At $\omega_z=\omega_0$ the two-level energies are 8.180 and 11.820 meV, against exact values of 8.344 and 11.984 meV. The splittings agree; the two-level centre is 0.164 meV too low. At 12 T the lower mode has reached 9.241 meV, close to its strong-field limit of 9.397 meV.

As a check on the reduction, the two-dimensional Hamiltonian was diagonalized on a grid at the field of smallest splitting, for $k=0$ and $k=0.4\sqrt{m\omega_0/\hbar}$. The lowest six levels agreed with the formula within $5.6\times10^{-12}\,\hbar\omega_0$ in both cases.

## Use with real layers

A graded well has a finite parabola. For a rough depth of 230 meV it ends 72.3 nm from the centre, compared with an oscillator length of 10.66 nm. The zero-field ground state has negligible weight outside. At $10^{11}$ cm$^{-2}$, setting the electron density equal to $\epsilon m\omega_0^2/e^2$, which flattens the parabola electrostatically, gives a slab 16 nm wide. This classical width is only an estimate, but it lies well inside the well. The confining field at one oscillator length is 0.0094 MV/cm, far below a rough GaAs breakdown field of 0.4 MV/cm.

The band is not perfectly parabolic. A first-order two-band estimate, with energy correction $-\mathcal T^2/E_g$ for kinetic energy $\mathcal T$ and gap $E_g$, lowers the two resonances at smallest splitting by 0.09 and 0.13 meV, about 1%. Aluminium grading raises the mean mass in the upper-mode state by 0.9%, an energy scale of 0.1 meV. Coupling to optical phonons has a similar scale, partly included already if $m$ was measured by cyclotron resonance. The spin splitting of 0.14 meV does not move spin-conserving lines. Near the smallest splitting the shifts are each of order 0.1 meV and can add, so they limit the useful accuracy there to a few tenths of a meV, despite the extra digits kept above for comparison. The upper line fares worse at higher field: at 12 T the same two-band estimate lowers it by about 0.6 meV.

The nonparabolic shifts above are for transitions from the ground state. At 300 K higher levels are occupied, and the same estimate, averaged over the occupied levels with their absorption strengths as weights, gives shifts of about 0.5 and 0.7 meV, so the accuracy just quoted applies at low temperature. These are not the only shifts at 300 K. The same average for the mass grading lowers the lines by a further 0.2 and 0.4 meV, and the band-edge mass itself falls to roughly $0.063\,m_e$, which at the same well curvature raises them by about 0.4 and 0.5 meV. Even so, temperature acts mainly through scattering. For a rough mobility of $10^5$ cm$^2$/Vs at 4.2 K, $\hbar/\tau=0.17$ meV, some twenty times smaller than the splitting. At 300 K and 5000 cm$^2$/Vs it is 3.5 meV, as large as the splitting. With a weak friction force $-m\mathbf v/\tau$, the half-width at half maximum is $\hbar/\tau$ for pure cyclotron motion, whose energy is all kinetic, and $\hbar/(2\tau)$ for pure oscillation across the layer, whose energy is half kinetic on average. The mixed modes lie between, so the room-temperature lines would overlap strongly. These widths use the transport scattering time, which need not equal the resonance lifetime in a strong field.

A silicon (100) inversion layer breaks more of the assumptions. Its mass is roughly $0.19\,m_e$ in the plane and $0.92\,m_e$ across it in the lowest subbands, and its well is one-sided. The in-plane mass alone would move the condition $\omega_z=\omega_0$, for the same 10 meV spacing, from $B_z=5.79$ T to about 16 T. The closed formulas should not be fitted to such a layer.

## Implementation and a consistency test

Compute $T$ and $D$ from their square-root definitions, then

$$\omega_+=\frac{T+D}{2},\qquad \omega_-=\frac{\omega_0\omega_z}{\omega_+}.$$

The second expression avoids subtracting nearly equal numbers when $\omega_z$ is small. Use the form of $f_{z+}$ containing $TD$. At $\theta=0$ and $\omega_c=\omega_0$ it becomes $0/0$: the modes are degenerate and their mixture is arbitrary.

Measured resonances can test the model before any fit. If $m$ and $B$ are known, the trace and determinant give

$$\omega_0^2=\omega_+^2+\omega_-^2-\omega_c^2,\qquad \cos\theta=\frac{\omega_+\omega_-}{\omega_0\omega_c}.$$

At 6 T the example has $\hbar\omega_c=10.367$ meV and resonances at 8.251 and 11.807 meV. The first relation returns $\hbar\omega_0=10.00$ meV and the second $\cos\theta=0.940$, the cosine of $20^\circ$. In data, an inferred $\omega_0$ that drifts with field beyond the measurement error shows that the assumed mass, the parabola or another part of the model has failed. It does not by itself show that the well is not parabolic. At high field $\omega_0^2$ is a small difference of large squares, so small line shifts matter: in this example the estimated band nonparabolicity and mass grading alone would lower the inferred $\hbar\omega_0$ from 10 meV to about 9.6 meV at 6 T and 8.1 meV at 12 T. The full field sweep is in the numerical output.

## Calculated quantities

```
mass 0.067 m_e; hbar*w0 = 10.0 meV; tilt 20 deg
oscillator length sqrt(hbar/(m w0)) = 10.66 nm
cyclotron energy per tesla = 1.7279 meV/T
Field sweep: B (T), hbar*wc, lower, upper, splitting (meV), fz_upper
   2.00   3.456   3.222  10.078   6.855  0.998
   4.00   6.912   6.218  10.446   4.228  0.950
   6.00  10.367   8.251  11.807   3.555  0.624
   8.00  13.823   8.938  14.532   5.594  0.323
  12.00  20.735   9.241  21.084  11.842  0.181
Special points: B, Bz (T), lower, upper, splitting (meV), fz_upper
  smallest splitting  5.438  5.110   7.841  11.261   3.420  0.748
  wc = w0             5.787  5.438   8.112  11.585   3.473  0.671
  wz = w0             6.159  5.787   8.344  11.984   3.640  0.590
  equal mixing        6.612  6.214   8.562  12.539   3.977  0.500
at smallest splitting: lower 1.896 THz, upper 2.723 THz
two-level estimate at wz = w0: 8.180 and 11.820 meV
strong-field limit of lower mode = 9.397 meV
largest grid-minus-formula level error = 5.6e-12 hbar*w0
Three charges, largest change caused by repulsion (oscillator units):
  centre of mass, parabolic well: 2.4e-11
  single-charge coordinates or velocities, parabolic: 3.00
  centre-of-mass z, quartic term added: 0.103
Neglected effects at smallest splitting (rough inputs):
  inputs: gap 1519 meV, well depth 230 meV, edge Al fraction 0.30
  nonparabolic shift: lower -0.092, upper -0.130 meV
  mass grading: mean mass rise 0.93 %, energy scale 0.105 meV
  polaron scale (coupling 0.07): 0.131 meV
  spin splitting (|g| = 0.44): 0.139 meV
  parabola ends at |z| = 72.3 nm; zero-field ground weight beyond: 8.7e-22
  confining field at one oscillator length: 0.0094 MV/cm
  T = 4.2 K: kT = 0.362 meV; mobility 100000 cm2/Vs gives hbar/tau = 0.173 meV
  T = 300.0 K: kT = 25.852 meV; mobility 5000 cm2/Vs gives hbar/tau = 3.456 meV
  sheet density 1.0e+11 cm-2, permittivity 12.9: slab width 16.0 nm
```
